# Remote roughness scattering from a rippled metal gate

Let electrons of charge $-e$ form a thin sheet in the plane $z=0$, with areal density $N$. An ideal metal gate lies above them, its surface at

$$z=t+h(\mathbf r),\qquad \langle h\rangle=0,$$

where $\mathbf r$ is the position in the plane. Positive $h$ means that the gate recedes from the channel. One permittivity $\varepsilon=\kappa\varepsilon_0$ fills all space below the gate. The electrostatic potential is $\phi$, the gate is at $\phi=0$, and an electron has potential energy $U=-e\phi$. In-plane Fourier components are $h_{\mathbf q}=\int d^2r\,h(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}$, with $q=|\mathbf q|$. SI equations are used; the example is in nm, eV and the usual device units.

"Unscreened" means that the sheet charge $-eN$ stays uniform when the gate is rippled. There is no field far below the sheet. For a flat gate, Gauss's law across the sheet then gives $\varepsilon E_z(0^+)=-eN$. The film field points from gate to channel and has magnitude

$$F=\frac{eN}{\varepsilon}.$$

Since $E_z=-\partial_z\phi$, the flat-gate potential is $\phi_0=F(z-t)$ in the film and the constant $-Ft$ below the sheet.

Now ripple the gate and write $\phi=\phi_0+\phi_1$ to first order in $h$. The charge has not changed, so $\phi_0$ already accounts for all of it, and $\phi_1$ obeys Laplace's equation throughout the dielectric, even across the sheet. The metal remains an equipotential:

$$0=\phi(t+h)=Fh+\phi_1(t)+O(h^2),\qquad \phi_1(t)=-Fh.$$

Replacing $\phi_1(t+h)$ by $\phi_1(t)$ costs a term $h\,\partial_z\phi_1$, which is of second order. For one Fourier component Laplace's equation reads $(\partial_z^2-q^2)\phi_1=0$, with solutions $e^{\pm qz}$. The one that stays finite as $z\to-\infty$ is $e^{qz}$, so

$$\phi_1(\mathbf q,z)=-Fh_{\mathbf q}e^{q(z-t)}.$$

Multiplying by $-e$ and setting $z=0$ gives the channel perturbation

$$\boxed{U_{\mathbf q}=eF\,h_{\mathbf q}\,e^{-qt}}.$$

Its sign is physical: where the gate recedes, the positive gate charge is farther away and the electron energy rises. The field in this formula is the field at the gate. The field below the channel is zero here, yet the perturbation is not. For $q\to0$ the exponential tends to one, and the result is the energy change $eFh$ of a capacitor whose plate has been moved by $h$. For $qt\gg1$ neighbouring hills and valleys cancel at the channel.

The same filter can be written in real space. A unit source at height $t$ has the potential shape $(r^2+t^2)^{-1/2}$. Its in-plane transform must decay as $e^{-qt}$, and at $t=0$ it is $\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}/r=2\pi\int_0^\infty J_0(qr)\,dr=2\pi/q$, where $J_0$ is the Bessel function. Hence the transform is $2\pi e^{-qt}/q$. Applying $-(2\pi)^{-1}\partial_t$ to both members of the pair shows that $e^{-qt}$ is the transform of

$$P_t(r)=\frac{t}{2\pi(r^2+t^2)^{3/2}}.$$

The channel therefore sees the gate profile averaged over a disc whose radius is of order $t$.

To find where first order fails, take $h=a\cos\theta$ with $\theta=qx$, set $y=z-t$, and carry the boundary condition further. This assumes that the potential can be continued smoothly to $y=0$ where the metal dips below its mean plane, as it can for a shallow ripple. The first-order term is $\phi_1=-Fa\cos\theta\,e^{qy}$. At second order,

$$\phi_2(0)=-h\,\partial_y\phi_1=Fqa^2\cos^2\theta=\tfrac12Fqa^2(1+\cos2\theta),$$

so that $\phi_2=\tfrac12Fqa^2(1+\cos2\theta\,e^{2qy})$. At third order the boundary condition gives

$$\begin{aligned}\phi_3(0)&=-h\,\partial_y\phi_2-\tfrac12h^2\partial_y^2\phi_1\\&=Fq^2a^3\left(-\cos\theta\cos2\theta+\tfrac12\cos^3\theta\right).\end{aligned}$$

With $\cos\theta\cos2\theta=\tfrac12(\cos\theta+\cos3\theta)$ and $\cos^3\theta=\tfrac14(3\cos\theta+\cos3\theta)$, the coefficient of $\cos\theta$ is $-\tfrac12+\tfrac38=-\tfrac18$. In the channel, up to this order and leaving out the third harmonic,

$$\begin{aligned}U={}&eFa\left(1+\tfrac18q^2a^2\right)e^{-qt}\cos\theta\\&-\tfrac12eFqa^2\left(1+e^{-2qt}\cos2\theta\right).\end{aligned}$$

The small parameter is the slope $qa$, not $a/t$. The uniform term does not decay with distance. It shifts the gate voltage needed for a given density, but a constant energy scatters nothing.

These statements were tested against a finite-element solution of the full Poisson problem, with the curved gate and the charged sheet included. For $t=5$ nm, $a=0.02$ nm and $q=0.2$, $0.5$ and $1.0$ nm$^{-1}$, the first-order law is in error by at most $5.2\times10^{-5}$ of its value. A steep ripple with $q=0.5$ nm$^{-1}$, $a=0.8$ nm and $t=3$ nm has $qa=0.40$. In the field of the example below, its fundamental exceeds the first-order value by 2.1%, where $(qa)^2/8$ gives 2.0%. The mean shift is $-11.1$ meV against a predicted $-11.6$ meV, and the second harmonic is $-0.62$ meV against $-0.58$ meV. The remaining differences are of a size that the omitted terms, smaller by a further $(qa)^2=0.16$ times a number, can supply.

A real gate has a random profile. Let its height correlation be $C(r)=\langle h(\mathbf r')h(\mathbf r'+\mathbf r)\rangle=\Delta^2e^{-r^2/\Lambda^2}$, with rms height $\Delta$ and correlation length $\Lambda$. For an area $A$, $\langle|h_{\mathbf q}|^2\rangle=A\,S(q)$, where $S$ is the transform of $C$. Each of the two Cartesian Gaussian integrals contributes $\sqrt\pi\,\Lambda e^{-q_i^2\Lambda^2/4}$, hence

$$S(q)=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}.$$

The mean square channel energy and the mean square slope of the gate are

$$\begin{aligned}\langle U^2\rangle&=(eF)^2\int\frac{d^2q}{(2\pi)^2}S(q)e^{-2qt},\\ \langle|\nabla h|^2\rangle&=\int\frac{d^2q}{(2\pi)^2}q^2S(q)=\frac{\Delta^2\Lambda^2}{2}\int_0^\infty q^3e^{-q^2\Lambda^2/4}dq=\frac{4\Delta^2}{\Lambda^2}.\end{aligned}$$

The last integral equals $8/\Lambda^4$. The first-order theory thus needs $2\Delta/\Lambda\ll1$.

For transport, take one parabolic, isotropic subband of mass $m$ and plane-wave states normalized in $A$. The squared matrix element for $\mathbf k\to\mathbf k'=\mathbf k+\mathbf q$, averaged over gates, is $\langle|U_{\mathbf q}|^2\rangle/A^2=(eF)^2S(q)e^{-2qt}/A$. The golden rule, weighted by the loss of forward momentum $1-\cos\theta$, where $\theta$ is now the scattering angle, gives

$$\frac1{\tau(k)}=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}(eF)^2S(q)e^{-2qt}(1-\cos\theta)\,\delta(E_{k'}-E_k).$$

The potential is static, so energy is conserved and $k'=k$. The radial integral is $\int k'dk'\,\delta(E_{k'}-E_k)=m/\hbar^2$, and the two halves of the circle are equal:

$$\frac1{\tau(k)}=\frac{m(eF)^2}{\pi\hbar^3}\int_0^\pi(1-\cos\theta)S(q)e^{-2qt}d\theta,\quad q=2k\sin\frac\theta2.$$

It helps to use $q$ as the variable. From $1-\cos\theta=2\sin^2(\theta/2)=q^2/2k^2$ and $dq=k\cos(\theta/2)\,d\theta$,

$$\frac1{\tau(k)}=\frac{m(eF)^2}{2\pi\hbar^3k^3}\int_0^{2k}\frac{q^2S(q)e^{-2qt}}{\sqrt{1-(q/2k)^2}}\,dq.$$

When the numerator has died out well before $q=2k$, the square root may be set to one and the upper limit to infinity. The integral no longer depends on $k$, and $\tau\propto k^3$: faster electrons are deflected less by a smooth potential. Two limits follow. If $\Lambda\ll t$, then $S(q)\approx S(0)$ and $\int_0^\infty q^2e^{-2qt}dq=2/(2t)^3=1/4t^3$, so

$$\frac1\tau\approx\frac{m(eF)^2S(0)}{8\pi\hbar^3k^3t^3}.$$

With $F\propto N$ and $k_F^3\propto N^{3/2}$, the mobility limit varies as $t^3N^{-1/2}$ at low temperature. If instead $\Lambda\gg t$ while $k\Lambda\gg1$, the exponential is near one over the range that matters. The integral is then $\pi\Delta^2\Lambda^2\cdot2\sqrt\pi/\Lambda^3=2\pi^{3/2}\Delta^2/\Lambda$, and the distance drops out. Remoteness protects the channel from short ripples, not from long ones.

At low temperature the mobility is $\mu=e\tau(k_F)/m$, with $k_F=\sqrt{2\pi N}$ for two spins. At higher temperature, let a weak field $\mathcal E$ act along $x$, and let $f$ be the Fermi function. The steady Boltzmann equation gives $\delta f=e\mathcal E\tau v_x\,\partial f/\partial E$. The current density is the sum of $-ev_x\delta f$ over states. The angular mean of $v_x^2$ is $E/m$, and the density of states $D=m/\pi\hbar^2$ is constant. Integration by parts gives $N=D\int f\,dE=D\int E(-\partial f/\partial E)\,dE$, so

$$\mu=\frac em\,\frac{\int_0^\infty E\,\tau(E)(-\partial f/\partial E)\,dE}{\int_0^\infty E(-\partial f/\partial E)\,dE}.$$

Consider now a metal gate over a 2.5 nm high-$k$ film on a 5 nm InP well. InP suits the model because its conduction-band mass is isotropic and its permittivity is near that of a film of moderate $\kappa$. The sheet is placed at the well centre, so $t=2.5+2.5=5.0$ nm. The other parameters are round, rough values: $m=0.08\,m_0$, where $m_0$ is the free-electron mass, $\kappa=12.5$ throughout, $N=5\times10^{12}$ cm$^{-2}=0.05$ nm$^{-2}$, $\Delta=0.5$ nm and $\Lambda=8$ nm. With $e/\varepsilon_0=18.1$ V nm,

$$F=\frac{18.1\times0.05}{12.5}\ \text{V/nm}=0.0724\ \text{V/nm}=0.724\ \text{MV/cm}.$$

The Fermi wavevector is $\sqrt{2\pi\times0.05}=0.560$ nm$^{-1}$ and the Fermi energy $E_F$ is 0.150 eV.

Follow first a single ripple of amplitude 0.5 nm and wavelength 20 nm. Its wavevector is $2\pi/20=0.314$ nm$^{-1}$, and $e^{-qt}=e^{-1.57}=0.208$. The energy amplitude $eFa=36.2$ meV at the gate becomes $36.19\times0.2079=7.52$ meV in the channel. The finite-element solution gives 7.55 meV. The excess of 0.3% is the size of $(qa)^2/8$ for $qa=0.157$.

For the random gate, the rms energy falls from $eF\Delta=36.2$ meV at the gate to 15.6 meV in the channel. This is a milder reduction than for the single ripple because the random profile contains longer waves. The rms slope is $2\times0.5/8=0.125$, with square 0.016, so corrections to scattering of the order of a few per cent are to be expected from higher orders.

The rate integral gives $1/\tau=2.85\times10^{11}$ s$^{-1}$ at the Fermi level. A direct sum over final states in the plane, with a narrow Gaussian for the energy delta function, gives the same value to 0.3%. Hence $\tau=3.51$ ps and

$$\mu=\frac{e\tau}{m}=7.7\times10^4\ \text{cm}^2/\text{Vs}$$

as the unscreened low-temperature limit. The transport mean free path is about 1600 times $1/k_F$, but most collisions turn the electron through small angles and count little in it. Without the weight $1-\cos\theta$ the mean free path is about $23/k_F$, or 42 nm. This is still well above $1/k_F$, and the rms potential is about a tenth of the Fermi energy, so a weak-scattering treatment is reasonable.

The wavevectors that matter can be located from the numerator $q^2e^{-2qt-q^2\Lambda^2/4}$. Setting its logarithmic derivative to zero gives $2/q-2t-q\Lambda^2/2=0$, or $32q^2+10q-2=0$ with $q$ in nm$^{-1}$. The root is $q=0.14$ nm$^{-1}$, a wavelength of about 45 nm and a deflection of about $0.14/0.56=0.25$ rad. At $q=2k_F$ the factor $e^{-2qt}$ is $1.4\times10^{-5}$, so backscattering is negligible and the law $\tau\propto k^3\propto E^{3/2}$ applies near the Fermi level.

That law explains the temperature dependence. At 300 K the unscreened limit rises to $9.1\times10^4$ cm$^2$/Vs, a factor 1.18. The numerator of the thermal average contains $E^{5/2}$, and expanding it about $E_F$, where $\int(E-E_F)^2(-\partial f/\partial E)dE=\pi^2(k_BT)^2/3$, gives

$$\frac{\mu(T)}{\mu(0)}\approx1+\frac{\pi^2}{6}\cdot\frac52\cdot\frac32\left(\frac{k_BT}{E_F}\right)^2=1.18$$

for $k_BT=0.0259$ eV. The shift of the chemical potential is exponentially small here and has been dropped.

At fixed density, well and roughness, the low-temperature limit is $5.3$, $7.7$, $10.8$ and $14.8\times10^4$ cm$^2$/Vs for $t=4$, 5, 6 and 7 nm. From 4 to 7 nm it grows by a factor 2.79, an average power $\ln2.79/\ln1.75=1.8$. This lies between the powers 3 and 0 of the two limits, as it should with $\Lambda$ comparable to $t$.

The largest omission in the electrostatics is the response of the channel itself. Let $U^{\rm tot}$ be the self-consistent energy. At zero temperature and $q\le2k_F$, the static linear response of this two-dimensional gas is $\delta n=-DU^{\rm tot}$, taken here without exchange and correlation. It adds a sheet charge $\delta\sigma=eDU^{\rm tot}$. An isolated sheet produces $\delta\sigma\,e^{-q|z|}/2\varepsilon q$, because the slope jumps by $-\delta\sigma/\varepsilon$. The grounded gate adds an opposite image at $z=2t$. The resulting energy at $z=0$ is $-(e^2D/2\varepsilon q)(1-e^{-2qt})U^{\rm tot}$. Adding it to the bare $U_{\mathbf q}$ and solving gives

$$U^{\rm tot}_{\mathbf q}=\frac{eFh_{\mathbf q}e^{-qt}}{1+\dfrac{e^2D}{2\varepsilon q}\left(1-e^{-2qt}\right)}.$$

The finite-element problem with this response included confirms the formula to better than one part in a thousand at $q=0.3$ nm$^{-1}$, where the divisor is 1.77. The gate's image keeps the divisor finite as $q\to0$, where it tends to $1+e^2Dt/\varepsilon$. Since the rate contains the square of the potential, screening raises the low-temperature mobility limit from $7.7\times10^4$ to $3.5\times10^5$ cm$^2$/Vs, a factor 4.5. The unscreened number overstates the scattering considerably.

A film of different permittivity changes both the field and its transmission. Measure $z$ from the film–semiconductor interface, with a film of thickness $d$ and constant $\kappa_f$ above it and constant $\kappa_s$ below. Below, $\phi_1=Be^{qz}$; in the film, $\phi_1=B(\cosh qz+\rho\sinh qz)$. Continuity of $\kappa\,\partial_z\phi_1$ requires $\rho=\kappa_s/\kappa_f$. The gate condition $\phi_1(d)=-F_fh_{\mathbf q}$, with $F_f=eN/\kappa_f\varepsilon_0$, then gives the energy at the interface:

$$U_{\mathbf q}=\frac{eF_fh_{\mathbf q}}{\cosh qd+(\kappa_s/\kappa_f)\sinh qd}.$$

At the well centre it is smaller by a further factor $e^{-qw/2}$, where $w$ is the well thickness. Equal constants restore $e^{-qt}$. For $\kappa_f=18$ at the same density, the unscreened low-temperature limit is $1.34\times10^5$ cm$^2$/Vs, 1.7 times the uniform value. The lower field alone would give $(18/12.5)^2=2.07$; the better transmission through the stack takes part of that back.

Set beside a real InP device, the thicknesses, density and roughness are plausible rather than measured values, and the parabolic mass and the hard walls of the well are the doubtful material assumptions. The hard-wall level lies 0.188 eV above the band edge, and a Fermi electron has 0.150 eV more. With a rough gap of 1.34 eV and the two-band relation $E(1+E/E_g)=\hbar^2k^2/2m$, where $E$ is the electron's total energy above the band edge and $k$ includes confinement, the mass rises by a factor $\sqrt{1+4\times0.338/1.34}=1.42$. At fixed $k_F$ the rate is proportional to mass, so the mobility falls by $1.42^2$, to $3.8\times10^4$ cm$^2$/Vs without screening. For a symmetric charge profile, finite well thickness lowers the unscreened limit by 3%, since the exponential weights the upper half of the well more. The film field also pulls the charge about 0.1 nm towards the gate, which makes the reduction about 7%. A thick charge layer screens less well than a thin sheet: with both effects and the parabolic mass, the screened limit is about $2.5\times10^5$ instead of $3.5\times10^5$ cm$^2$/Vs. These values are for hard walls. If the film is instead a 2 eV barrier with mass $0.2\,m_0$, the charge leaks into it and its centre lies about 0.5 nm above the well centre; the screened limit is then about $2.0\times10^5$ cm$^2$/Vs. A low barrier on the far side would let the charge spread away from the gate and bring higher states closer to the Fermi level. For hard walls the second subband is 0.564 eV above the first for a parabolic mass and about 0.37 eV above it with the two-band relation, in both cases well beyond the Fermi energy. An electron also feels its own image, of energy $-e^2/16\pi\varepsilon t$; a very slow ripple changes this as if $F$ were 1.6% larger, and a ripple with $q=0.14$ nm$^{-1}$ as if it were about 3% larger.

The film field is 0.145 of a rough breakdown field of 5 MV/cm. For a rough 2 eV barrier with mass $0.2\,m_0$, a simple tunnelling estimate that ignores the tilt of the barrier gives an escape rate of $8\times10^6$ s$^{-1}$. That is far below the scattering rate, but the corresponding leakage of about 7 A/cm$^2$ could matter to a circuit. The estimate also leaves out the prefactor of the transmission and places the full 2 eV above the electron. If the 2 eV is the band offset between well and film, the confinement energy and the band bending in the well lower the barrier the electron sees. With these, the prefactor and the tilt included, the leakage is roughly 70 to 100 A/cm$^2$, provided the gate has empty states at that energy. The escape rate, of order $10^8$ s$^{-1}$, is still far below the scattering rate. It depends exponentially on the assumed barrier.

Take finally a rough phonon-limited mobility of 5000 cm$^2$/Vs. Adding inverse mobilities, itself an approximation, with the unscreened 300 K limit gives 4740 cm$^2$/Vs, a loss of 5.2%. Using the screened low-temperature limit instead gives a loss of about 1.4% for the thin sheet, about 2% when the thickness of the well is included, and about 3% with the heavier mass as well. Within this model and for these parameters, gate roughness is a small correction to the channel mobility. The model takes the interfaces of the well as flat and allows no depletion or fixed charge. In a real device such charge would change the gate field $F$, on which the rate depends quadratically, and roughness of the well interfaces is a separate mechanism not treated here. A thinner film, a rougher gate or a device with weaker phonon scattering would give it more weight.

## Values computed for the example and the checks

```
Inputs (rough): mass 0.08 m0, kappa 12.5, T 300 K
Film 2.5 nm, well 5.0 nm, gate distance t 5.0 nm
Sheet density 5.00e+12 cm^-2
Gate roughness rms 0.5 nm, correlation length 8.0 nm
Film field F: 0.724 MV/cm
Fermi wavevector: 0.5605 nm^-1
Fermi energy: 0.1496 eV
Largest error of first-order law, 3 wavevectors: 5.2e-05
Steep ripple: q 0.5 nm^-1, a 0.8 nm, t 3.0 nm, qa 0.40
  excess of fundamental: solved 0.02111, law 0.02000
  mean shift: solved -11.149 meV, law -11.581 meV
  2nd harmonic: solved -0.6159 meV, law -0.5766 meV
Single ripple: wavelength 20.0 nm, amplitude 0.5 nm
  wavevector 0.3142 nm^-1, exp(-qt) 0.2079
  energy amplitude at gate, eFa: 36.19 meV
  energy amplitude in channel, law: 7.523 meV
  energy amplitude in channel, solved: 7.547 meV
  relative mesh shift of solved value: 1.5e-04
Rms energy at gate, eF*rms: 36.19 meV
Rms energy in channel: 15.57 meV
exp(-2qt) at q = 2kF: 1.35e-05
Relaxation rate at kF: 2.852e+11 s^-1
  same from sum over final states: 2.845e+11 s^-1
Relaxation time at kF: 3.506 ps
kF times mean free path: 1594
Unscreened mobility limit, low T: 7.707e+04 cm2/Vs
Unscreened mobility limit, 300 K: 9.120e+04 cm2/Vs
  low-T limit for t = 4.0 nm: 5.316e+04 cm2/Vs
  low-T limit for t = 5.0 nm: 7.707e+04 cm2/Vs
  low-T limit for t = 6.0 nm: 1.084e+05 cm2/Vs
  low-T limit for t = 7.0 nm: 1.483e+05 cm2/Vs
Neglected effects (low-T mobility limit unless stated):
  screening divisor at q = 0.3 nm^-1: 1.766
  with static screening: 3.501e+05 cm2/Vs
  with finite well thickness: 7.461e+04 cm2/Vs
  with film kappa 18.0: 1.337e+05 cm2/Vs
  nonparabolic mass factor (gap 1.34 eV, rough): 1.417
  with that mass: 3.839e+04 cm2/Vs
  own-image field at q -> 0: 0.0115 MV/cm, 1.59 % of F
  rms gate slope: 0.1250, squared 0.0156
  second subband above first: 0.564 eV
  barrier 2.0 eV, barrier mass 0.2 m0 (rough)
  tunnel escape rate: 8.37e+06 s^-1, leakage 6.71e+00 A/cm2
  F / breakdown field (5.0 MV/cm, rough): 0.145
Phonon-limited mobility (rough input): 5000 cm2/Vs
  combined with unscreened 300 K limit: 4740 cm2/Vs, loss 5.2 %
```
